# Geometric magnetoresistance of a short channel and density-free mobility extraction

## Definitions and conventions

A uniform two-dimensional electron channel occupies \(0<x<L\), \(0<y<W\). Equipotential contacts lie along \(x=0\) and \(x=L\); no current crosses the edges \(y=0\) and \(y=W\). "Short" means \(L\ll W\). It does not mean short compared with the mean free path, since transport is taken to be diffusive.

The magnetic field \(B\) points along \(+z\), normal to the channel. The electric field is \(\mathbf E\), the electron charge \(-e\), the effective mass \(m\), the sheet density \(n\), and \(\omega=eB/m\). The two-terminal resistance is \(R(B)\), with \(R_0=R(0)\). The band is parabolic and isotropic, the response linear in \(\mathbf E\), and Landau quantization is neglected. Neither \(n\) nor the scattering changes with \(B\).

Scattering is described by a relaxation time \(\tau(\varepsilon)\), where \(\varepsilon\) is the energy from the band edge. With the Fermi function \(f\), define

\[
\langle F\rangle=\frac{\int_0^\infty \varepsilon F(\varepsilon)(-f')\,d\varepsilon}{\int_0^\infty \varepsilon(-f')\,d\varepsilon}.
\]

Three mobilities will be needed:

\[
\mu_d=\frac{e\langle\tau\rangle}{m},\qquad
\mu_H=\frac{e\langle\tau^2\rangle}{m\langle\tau\rangle},\qquad
\mu_{MR}=\frac em\sqrt{\frac{\langle\tau^3\rangle}{\langle\tau\rangle}} .
\]

These are the drift, Hall and magnetoresistance mobilities. Conductance contains \(\mu_d\); the experiment described here yields \(\mu_{MR}\).

## Constant relaxation time

In the steady state the momentum lost to scattering balances the Lorentz force:

\[
\frac{m\mathbf v}{\tau}=-e(\mathbf E+\mathbf v\times\mathbf B),\qquad
\mathbf v\times\mathbf B=(v_yB,-v_xB).
\]

With \(\mu=e\tau/m\) and \(\beta=\mu B\), the components are

\[
v_x=-\mu E_x-\beta v_y,\qquad v_y=-\mu E_y+\beta v_x .
\]

Inserting the second equation into the first gives \(v_x(1+\beta^2)=-\mu E_x+\beta\mu E_y\). Inserting the first into the second gives \(v_y(1+\beta^2)=-\mu E_y-\beta\mu E_x\). Multiplication by \(-en\) yields the current density

\[
J_x=s(E_x-\beta E_y),\quad J_y=s(E_y+\beta E_x),\quad
s=\frac{ne\mu}{1+\beta^2}.
\]

Two boundary conditions give opposite outcomes.

In a long, narrow bar the edges enforce \(J_y=0\), so \(E_y=-\beta E_x\). Then \(J_x=s(1+\beta^2)E_x=ne\mu E_x\), and the resistance does not depend on \(B\). The Hall field cancels the sideways deflection.

In a wide, short channel the contacts hold \(E_y=0\) along their whole length, and this condition extends across the narrow gap between them. Then \(J_x=sE_x\), while a transverse current \(J_y=\beta J_x\) flows and closes through the contacts. The voltage is \(E_xL\) and the terminal current \(J_xW\), so

\[
R(B)=\frac{L}{W}\frac{1+(\mu B)^2}{ne\mu},\qquad
\frac{R(B)}{R_0}-1=(\mu B)^2 .
\]

The density has cancelled, and so have \(L\) and \(W\). A straight line of \(R\) against \(B^2\) has intercept \(R_0\) and slope \(R_0\mu^2\); hence \(\mu=\sqrt{\text{slope}/\text{intercept}}\). The information comes from the angle \(\arctan(\mu B)\) by which the field turns the current, and this angle depends on the time between collisions, not on the number of carriers. Mobility may still vary physically with density. The statement is that \(n\) need not be known to extract it.

For constant \(\tau\) and \(L/W\to0\), this law is not restricted to small \(\mu B\) within the classical model. At finite \(L/W\) an edge correction appears. The form derived below holds only for small \(\mu B\) and overestimates the correction at large field: at \(\mu B=3\) and \(W/L=50\) it gives 10% of the current, while the exact value is 4.5%. A numerical solution of the kinetic equation at \(\mu B=3\) gave \(R/R_0=10.00000\) both for a dilute gas, with Fermi energy \(-3kT\), and for a degenerate one, with \(+10kT\). The expected value is \(1+3^2=10\).

## Energy-dependent relaxation time

Apply a field \(E_x\) and write the distribution as \(f+\delta f\), with

\[
\delta f=-eE_xv(-f')\,a(\varphi),
\]

where \(v\) is the speed and \(\varphi\) the direction of motion. The magnetic force turns the velocity at the rate \(d\varphi/dt=\omega\), so the linearized Boltzmann equation on each energy circle is

\[
\left(\omega\frac{\partial}{\partial\varphi}+\frac1\tau\right)a=\cos\varphi .
\]

Insert \(a=A\cos\varphi+C\sin\varphi\). The sine terms give \(C/\tau-\omega A=0\), so \(C=\omega\tau A\). The cosine terms give \(A/\tau+\omega C=1\). Therefore

\[
A=\frac{\tau}{1+\omega^2\tau^2},\qquad
C=\frac{\omega\tau^2}{1+\omega^2\tau^2}.
\]

Let \(D\) be the density of states, which is constant for a two-dimensional parabolic band. The current along \(x\) is the sum of \(-ev\cos\varphi\,\delta f\). The angular average of \(\cos^2\varphi\) is \(1/2\), and \(v^2=2\varepsilon/m\), so

\[
\sigma_{xx}=e^2\int D\,\frac{v^2}{2}(-f')A\,d\varepsilon
=\frac{e^2}{m}\int D\varepsilon(-f')A\,d\varepsilon .
\]

Integration by parts gives \(n=\int Df\,d\varepsilon=\int D\varepsilon(-f')\,d\varepsilon\), because \(\varepsilon f\) vanishes at both limits. The transverse current is found in the same way from \(C\). Thus

\[
\sigma_{xx}=\frac{ne^2}{m}\left\langle\frac{\tau}{1+\omega^2\tau^2}\right\rangle,\quad
\sigma_{yx}=\frac{ne^2}{m}\left\langle\frac{\omega\tau^2}{1+\omega^2\tau^2}\right\rangle .
\]

Isotropy gives \(\sigma_{yy}=\sigma_{xx}\) and \(\sigma_{xy}=-\sigma_{yx}\).

With \(E_y=0\) the resistance is \(L/(W\sigma_{xx})\). The expansion \(\langle\tau/(1+\omega^2\tau^2)\rangle=\langle\tau\rangle-\omega^2\langle\tau^3\rangle+\omega^4\langle\tau^5\rangle-\dots\) leads to

\[
\frac{R}{R_0}=1+\omega^2\frac{\langle\tau^3\rangle}{\langle\tau\rangle}
+\omega^4\left[\frac{\langle\tau^3\rangle^2}{\langle\tau\rangle^2}
-\frac{\langle\tau^5\rangle}{\langle\tau\rangle}\right]+\dots
\]

The quadratic coefficient is \(\mu_{MR}^2\). By the Cauchy–Schwarz inequality \(\langle\tau^3\rangle^2\le\langle\tau\rangle\langle\tau^5\rangle\), so the quartic coefficient is negative or zero. A line fitted over too large a field range then underestimates \(\mu_{MR}\).

The same inequality orders the mobilities. From \(\langle\tau\rangle^2\le\langle\tau^2\rangle\) follows \(\mu_d\le\mu_H\). From \(\langle\tau^2\rangle^2\le\langle\tau\rangle\langle\tau^3\rangle\), divided by \(\langle\tau\rangle^2\), follows \(\mu_H\le\mu_{MR}\). Equality holds when \(\tau\) is constant over the energies that contribute.

Two limits show the size of the difference. Let \(\tau\propto\varepsilon\), a simple Coulomb-like law. For a dilute gas the weight is \(xe^{-x}\) with \(x=\varepsilon/kT\), and \(\langle x^p\rangle=(p+1)!\). Hence

\[
\frac{\mu_{MR}}{\mu_d}=\sqrt{\frac{\langle x^3\rangle}{\langle x\rangle^3}}
=\sqrt{\frac{24}{8}}=\sqrt3 .
\]

In a strongly degenerate gas \(-f'\) selects a narrow range around the Fermi energy and the ratio tends to one. At a Fermi energy of \(20kT\) it is 1.012. Within this single-band model, \(\mu_{MR}\) may be read as drift mobility if the gas is strongly degenerate; otherwise the scattering law is needed to convert one into the other. With several occupied subbands or valleys, the two can differ even in a strongly degenerate gas.

## Finite width

Near the free edges some Hall field survives. Put \(t=\sigma_{yx}/\sigma_{xx}\), so that

\[
J_x=\sigma_{xx}(E_x-tE_y),\qquad J_y=\sigma_{xx}(E_y+tE_x).
\]

In a uniform channel \(\nabla\cdot\mathbf J=0\) and \(\nabla\times\mathbf E=0\) together give \(\nabla\cdot\mathbf E=0\). Write \(\mathbf E=E_0\hat{\mathbf x}-\nabla\psi\), where \(E_0=V/L\) and \(V\) is the applied voltage. Then \(\psi\) is harmonic and vanishes on both contacts. The edge condition \(J_y=0\) becomes \(\partial_y\psi=t(E_0-\partial_x\psi)\), which to first order in \(t\) is \(\partial_y\psi=tE_0\).

On \(0<x<L\) the constant 1 has the sine series \(\sum_{k\,\mathrm{odd}}(4/\pi k)\sin(k\pi x/L)\). Matching the edge derivative term by term gives

\[
\psi=tE_0\sum_{k\,\mathrm{odd}}\frac{4L}{\pi^2k^2}
\frac{\sinh[k\pi(y-W/2)/L]}{\cosh(k\pi W/2L)}\sin\frac{k\pi x}{L}.
\]

The terminal current \(I\) is the same through every cross-section, so it may be averaged over \(x\):

\[
I=\frac{\sigma_{xx}}L\iint(E_0-\partial_x\psi+t\,\partial_y\psi)\,dx\,dy .
\]

The second term integrates to zero because \(\psi\) vanishes at the contacts. The third needs \(\int_0^L[\psi(x,W)-\psi(x,0)]\,dx\). Since \(\int_0^L\sin(k\pi x/L)\,dx=2L/(k\pi)\) for odd \(k\), this integral is \(tE_0(16L^2/\pi^3)\sum_{k\,\mathrm{odd}}k^{-3}\tanh(k\pi W/2L)\). Therefore

\[
I=\sigma_{xx}\frac WL V(1+gt^2),\quad
g=\frac{16L}{\pi^3W}\sum_{k\,\mathrm{odd}}\frac{\tanh(k\pi W/2L)}{k^3}.
\]

The next correction is of order \(t^4\): reflection in \(y\) reverses the sign of \(t\) but leaves \(I\) unchanged. At low field \(t=\mu_HB\), so

\[
\frac{R}{R_0}-1=(\mu_{MR}^2-g\mu_H^2)B^2+O(B^4).
\]

For \(W\gg L\) the hyperbolic tangents tend to one. The odd cubes sum to \((1-1/8)\zeta(3)\), which gives \(g\simeq14\zeta(3)L/(\pi^3W)=0.543\,L/W\). For \(W\ll L\), \(\tanh z\simeq z\) and \(\sum_{k\,\mathrm{odd}}k^{-2}=\pi^2/8\) give \(g\to1\). The coefficient is then \(\mu_{MR}^2-\mu_H^2\), which vanishes for constant \(\tau\), as found above for the long bar.

This formula was tested against a finite-element solution of the rectangle at 1 T, with the conductivity tensor of the example below. The quantity compared is \((R/R_0-1)/(\mu_{MR}B)^2\), and agreement within 0.005 was required.

| \(W/L\) | field solution | formula |
|---:|---:|---:|
| 4 | 0.8656 | 0.8656 |
| 1 | 0.5046 | 0.5046 |
| 0.25 | 0.1437 | 0.1436 |

A square device shows about half of the full effect. Using the wide-channel formula there would give a mobility too low by the factor \(\sqrt{0.5046}=0.71\).

## Series resistance and extraction

Let a field-independent resistance \(R_s\) lie in series with the channel. It adds to the intercept but not to the slope. For a wide channel

\[
R_{meas}=R_s+R_0+R_0\mu_{MR}^2B^2,\qquad
\mu_{fit}=\mu_{MR}\sqrt{\frac{R_0}{R_0+R_s}} .
\]

The procedure is therefore:

1. Measure \(R_{meas}\) at fixed gate voltage, fixed temperature and small drain bias.
2. Subtract \(R_s\), obtained independently.
3. Fit \(R\) against \(B^2\) and take \(\sqrt{\text{slope}/\text{intercept}}\).
4. Divide by \(\sqrt{1-g}\). This uses \(\mu_H\simeq\mu_{MR}\) in the small width correction.

An error \(\delta R_s\) in step 2 changes the intercept by \(-\delta R_s\), so to first order the mobility changes by the fraction \(\delta R_s/(2R_0)\). A relative error in the slope enters with the same factor of one half.

## Worked example: channel under an SiO2 gate

The oxide is 3 nm thick, and the channel has \(L=200\) nm, \(W=10\) µm, \(n=3.5\times10^{12}\) cm\(^{-2}\) and \(m=0.19\,m_e\) at 300 K. The scattering rate is the sum of a constant part, with time 0.045 ps, and a part proportional to \(1/\varepsilon\), with time 0.15 ps at \(\varepsilon=kT\). The Fermi energy is \(0.30kT\), so the gas is neither dilute nor strongly degenerate. The averages give

\[
\mu_d=355,\quad\mu_H=360,\quad\mu_{MR}=361\ \text{cm}^2/\text{Vs}.
\]

The constant rate dominates, and \(\mu_{MR}\) exceeds \(\mu_d\) by 1.8%.

The calculated channel resistance rises from 100.479 Ω at zero field to 108.757 Ω at 8 T; the neglected \(t^4\) edge term would add 0.002 Ω. These two points alone give

\[
\frac{1}{8\ \text T}\sqrt{\frac{108.757}{100.479}-1}
=\frac{0.2870}{8\ \text T}=0.0359\ \text{m}^2/\text{Vs},
\]

or 359 cm²/Vs, the same as the fit to nine fields. Here \(g=0.0109\), and division by \(\sqrt{1-g}\) raises the fitted value to 361 cm²/Vs.

With \(R_s=20\) Ω left in the data, the fit returns 328 cm²/Vs. The predicted factor is \(\sqrt{100.48/120.48}=0.913\), and \(0.913\times359=328\). Series resistance thus matters far more here than finite width.

For comparison, the conductance gives \(\mu=L/(WR_0en)\) and requires \(n\). If \(n\) is inferred from the oxide capacitance alone, the finite depth of the electron layer is ignored. A triangular-well estimate puts the mean depth of the lowest subband at 1.5 nm. With a fixed depletion charge, this depth alone makes the inferred density about 17% too high; the actual error also depends on how the threshold voltage is defined. The conductance mobility becomes \(355/1.172=303\) cm²/Vs, even with \(R_s\) removed. The higher subbands discussed below lie deeper. Including them raises the mean depth to 1.9 nm in the same triangular well and to about 2.3 nm in a self-consistent (Hartree) well. The density error is then 21–26% and the conductance mobility 293–283 cm²/Vs. The magnetoresistance value is unaffected by this density error.

## Real devices and limits of validity

The parameters are rough typical values for an n-channel transistor with an SiO2 gate; 200 nm is long for a strongly scaled one. Among the departures from the model estimated for this example, the largest come from series resistance, ballistic transport and the occupation of several subbands.

**Ballistic transport.** The ballistic resistance of the channel is \(R_b=8.8\) Ω. The length \(\lambda=LR_b/R_0=17.5\) nm is an energy-averaged mean free path for backscattering; at each energy it equals \(\pi/2\) times the distance \(v\tau\) between collisions. If \(R_b\) is treated as an additional field-independent series term, the extracted mobility falls by 4.1%. In this estimate the factor is \(\sqrt{L/(L+\lambda)}\). With all else fixed, it becomes \(\sqrt{50/67.5}=0.86\) at \(L=50\) nm. This is only a rough guide and it underestimates the loss: each energy has its own mean free path, and the non-diffusive layers near the contacts also respond to the magnetic field. With the same \(\tau(\varepsilon)\), elastic isotropic scattering and absorbing contacts, the angle-resolved kinetic equation gives an added resistance near 11 Ω and factors of about 0.93 at 200 nm and 0.78 at 50 nm. When \(L\) is comparable with \(\lambda\), the diffusive derivation fails, and the fitted number is an apparent mobility.

**Several subbands.** The four output lines on valley and subband shares and on the valley mix are invalid. The search for the Fermi level stopped at the end of its interval, because its absolute tolerance exceeded the energies involved. The subbands were left nearly empty, and the printed ratio near \(3\times10^8\) reflects the missing density. The following hand estimate replaces those lines.

For silicon with a (100) surface, besides the two valleys with in-plane mass \(0.19\,m_e\) and normal mass \(0.92\,m_e\), there are four with normal mass \(0.19\,m_e\) and in-plane masses \(0.19\) and \(0.92\,m_e\). In a triangular well of slope \(F\), the ground level for normal mass \(m_z\) is \(E_1=a(\hbar^2F^2/2m_z)^{1/3}\) with \(a=2.338\), and the mean depth is \(d=2E_1/(3F)\). Eliminating \(F\) gives \(E_1=2a^3\hbar^2/(9m_zd^2)\), which for \(d=1.54\) nm and \(m_z=0.92\,m_e\) is near 0.099 eV. At fixed well slope, levels scale as (normal mass)\(^{-1/3}\), so the fourfold level is higher by the factor 1.69, or about \(2.65kT\). The second level of the twofold valleys is higher by the ratio of Airy zeros, 1.75, or about \(2.87kT\).

Let \(\ell(u)=\ln(1+e^u)\), with \(u\) the Fermi energy from the ground level in units of \(kT\). The fourfold valleys have \(4\sqrt{0.19\times0.92}/(2\times0.19)=4.40\) times the density of states of the twofold ones. Fixed density requires

\[
\ell(u)+\ell(u-2.87)+4.40\,\ell(u-2.65)=\ell(0.297)=0.853 .
\]

The solution \(u\simeq-0.25\) puts about 28% of the electrons in the fourfold valleys and 5% in the second subband. A well of fixed slope overestimates the level spacings. In a self-consistent (Hartree) well they shrink to about \(2.3kT\) and \(2.4kT\), and the shares rise to about 34% and 6%; the 4% excess found below is almost unchanged.

For masses \(m_x,m_y\), the force balance with \(E_y=0\) gives a conductivity \(ne\mu_x/(1+\mu_x\mu_yB^2)\), so that

\[
\mu_{MR}^2=\frac{\sum_i n_i\mu_{x,i}^2\mu_{y,i}}{\sum_i n_i\mu_{x,i}} .
\]

Take one common constant \(\tau\), and measure mobility in units of the twofold value. The heavy direction has mobility \(r=0.19/0.92=0.207\), and half of the fourfold electrons have each orientation. The mean drift mobility is \(0.72+0.28(1+r)/2=0.889\), and the numerator is \(0.72+0.28\,r(1+r)/2=0.755\). Hence \(\mu_{MR}=\sqrt{0.755/0.889}=0.92\), about 4% above the mean drift mobility. Valley-dependent scattering would change this figure.

**Smaller effects.** Access regions with a mobility of 100 cm²/Vs, if they made up the whole 20 Ω of series resistance, would have their own magnetoresistance and raise the result by about 0.8%. A contact sheet resistance of 10 Ω is 0.2% of that of the channel. This supports the equipotential assumption only if metal supplies the current along the whole width: a contact strip 200 nm long would have 500 Ω from one end of its 10 µm width to the other. At 8 T the cyclotron energy is \(0.19kT\), and the estimated quantum-oscillation factor is negligible. With 10 mV of drain bias, the drift velocity is at most \(1.8\times10^5\) cm/s, well below a saturation velocity of roughly \(10^7\) cm/s. The oxide field is 2.1 MV/cm, against a breakdown field of roughly 10 MV/cm, and the estimated gate tunnelling current is negligible beside the drain current.

The full numerical output follows; its four invalid lines are those identified above.

## Computed values

```
Temperature: 300 K
Channel length: 200 nm
Channel width: 10 um
Sheet density: 3.500e+12 cm^-2
Depletion density: 1.00e+12 cm^-2
Oxide thickness: 3 nm
In-plane mass: 0.19 m_e
Heavy mass: 0.92 m_e
Flat scattering time: 0.045 ps
Coulomb time at E=kT: 0.15 ps
Fermi energy / kT: 0.297
Drift mobility: 355.0 cm2/Vs
Hall mobility: 359.7 cm2/Vs
MR mobility, low field: 361.3 cm2/Vs
MR/drift mobility ratio: 1.0179
Same, tau~E, dilute: 1.7321
Same, tau~E, eta=20: 1.0120
R/R0, const tau, muB=3, eta=-3: 10.00000
R/R0, const tau, muB=3, eta=10: 10.00000
W/L=4, MR/(mu_MR B)^2: field solution 0.8656, series 0.8656
W/L=1, MR/(mu_MR B)^2: field solution 0.5046, series 0.5046
W/L=0.25, MR/(mu_MR B)^2: field solution 0.1437, series 0.1436
14 zeta(3)/pi^3: 0.5428
g of the example: 0.01086
B=0 T: channel R=100.479 ohm, R/R0-1=0.00000
B=2 T: channel R=100.998 ohm, R/R0-1=0.00516
B=4 T: channel R=102.553 ohm, R/R0-1=0.02065
B=6 T: channel R=105.141 ohm, R/R0-1=0.04641
B=8 T: channel R=108.757 ohm, R/R0-1=0.08239
mu_MR B at top field: 0.289
Series resistance: 20.0 ohm
Fit, series R left in: 327.7 cm2/Vs
Predicted series factor: 0.9132
Fit, series R removed: 358.8 cm2/Vs
Fit, also width corrected: 360.8 cm2/Vs
Layer depth (triangular well): 1.54 nm
Density error, oxide only: 17.2 %
Conductance mobility: 303.0 cm2/Vs
Fourfold-valley share: 0.0 %
Second-subband share: 0.0 %
Valley-mix MR/drift ratio: 310972060.791
Valley-mix drift/one-valley: 0.000
Mean free path: 17.5 nm
Ballistic resistance: 8.81 ohm
Mobility shift, ballistic: 4.1 %
Access mobility (rough): 100 cm2/Vs
Mobility shift, access MR: 0.76 %
Contact/channel sheet R: 2.0e-03
Cyclotron energy / kT, 8 T: 0.189
Quantum oscillation factor: 1e-48
Drift velocity bound: 1.8e+05 cm/s (saturation roughly 1e7)
Oxide field: 2.09 MV/cm (breakdown roughly 10)
Gate/drain current: 6e-13
```
